# Two Valley Thresholds from Regularised Second Derivatives of Ballistic-Emission Spectra

## Definitions and conventions

A tip injects electrons through a thin metal film into n-type GaAs. The collector current $I$ is recorded against the magnitude $V$ of the tip bias. Energies $E$ are measured from the Fermi level of the film and divided by the elementary charge $e$, so energies and biases are both in volts. Currents are in pA. The thermal voltage is $\tau=k_BT/e$, and $q$ denotes a wavenumber conjugate to $V$, in V$^{-1}$.

The two conduction valleys $i=\Gamma,L$ have thresholds $V_i$ and onset coefficients $a_i$ in pA/V$^2$. Their separation is $\Delta=V_L-V_\Gamma$. The data are $d_j=I(V_j)+\varepsilon_j$ at spacing $h$, with independent Gaussian errors of known standard deviation $\sigma$. Smoothed estimates of the second and third derivatives of $I$ are called $u$ and $g$.

The injected electrons are assumed to fill energies up to $V$ with constant density. At fixed total tunnel current that density is proportional to $1/V$, so $I$ means the spectrum after multiplication by $V/V_{\rm ref}$. This multiplication also scales the noise, which is neglected here. Constant density is an idealisation: vacuum tunnelling favours the highest energies, and the injected density falls off below the tip Fermi level on a scale of a few tenths of a volt. The size of this effect is given with the line-shape errors below.

## From valley acceptance to a Fermi step

Take isotropic incident flux in a free-electron metal, with kinetic energy $E_m$. At angle $\vartheta$ to the normal, the energy in parallel motion is $E_m\sin^2\vartheta$. Parallel momentum is conserved at the interface, so in a valley of mass $m_s$ centred at zero parallel momentum this energy becomes $(m_0/m_s)E_m\sin^2\vartheta$. It cannot exceed $E-V_i$, hence

$$\sin^2\vartheta_c=\frac{m_s}{m_0}\frac{E-V_i}{E_m}.$$

The flux weight is $\sin\vartheta\cos\vartheta$, so the accepted fraction is

$$\frac{\int_0^{\vartheta_c}\sin\vartheta\cos\vartheta\,d\vartheta}{\int_0^{\pi/2}\sin\vartheta\cos\vartheta\,d\vartheta}=\sin^2\vartheta_c .$$

For $m_s/m_0=0.067$, $E-V_i=0.2$ V and $E_m=6.5$ V it is $0.067\times0.2/6.5=0.00206$. For a parabolic valley the fraction is linear in excess energy while $E_m$ changes little. This assumes unit transmission inside the cone. The $\Gamma$ valley of GaAs is not exactly parabolic: its acceptance gains a factor of about $1+\alpha(E-V_\Gamma)$ with $\alpha\approx0.6$ V$^{-1}$, or 27% at an excess of 0.45 V. This is neglected here. In the synthetic spectrum below it would shift the $\Gamma$ and $L$ readings by $+8$ and $-2$ mV for the steps and by $+6$ and $-9$ mV for the fit, so the separation would come out 10 to 15 mV too small.

The off-centre $L$ valleys also give a linear fraction under isotropic flux. The weight $\sin\vartheta\cos\vartheta$ spreads the electrons evenly over parallel momentum, and a parabolic valley accepts an ellipse whose area is proportional to $E-V_L$. The ellipse must lie within the range of parallel momenta available in the metal. If the flux is instead directed mainly forward, interface scattering must supply the parallel momentum, and linearity becomes a further assumption.

With the tip occupation $f(E-V)=1/(1+e^{(E-V)/\tau})$, each valley contributes

$$I_i=2a_i\int_{V_i}^{\infty}(E-V_i)f(E-V)\,dE .$$

Since $\partial_Vf=-\partial_Ef$, integration by parts gives

$$I_i'=2a_i\int_{V_i}^{\infty}f(E-V)\,dE=2a_i\tau\ln(1+e^{\eta_i}),\qquad \eta_i=\frac{V-V_i}{\tau}.$$

The boundary term vanishes because $E-V_i$ is zero at the lower end and $f$ decays exponentially at the upper. One more derivative gives

$$I_i''=\frac{2a_i}{1+e^{-(V-V_i)/\tau}} .$$

This is a step of height $2a_i$ whose half-height is at $V_i$. The third derivative is $2a_iF(V-V_i)$, with $F(x)=1/[4\tau\cosh^2(x/2\tau)]$.

To obtain the current itself, put $t=(E-V_i)/\tau$. For $\eta_i<0$ the occupation can be expanded in exponentials:

$$\int_0^\infty\frac{t\,dt}{1+e^{t-\eta_i}}=\sum_{m\ge1}(-1)^{m+1}e^{m\eta_i}\int_0^\infty te^{-mt}dt=\sum_{m\ge1}\frac{(-1)^{m+1}e^{m\eta_i}}{m^2}.$$

The sum is $-\mathrm{Li}_2(-e^{\eta_i})$, and analytic continuation extends it to positive $\eta_i$. Thus

$$I_i=-2a_i\tau^2\,\mathrm{Li}_2(-e^{\eta_i}).$$

Far above threshold this becomes $a_i(V-V_i)^2+\pi^2a_i\tau^2/3$. The quadratic onset therefore survives at finite temperature, with a constant added.

## Regularising the derivative

The raw second difference $(d_{j+1}-2d_j+d_{j-1})/h^2$ has variance $(1+4+1)\sigma^2/h^4$. For $\sigma=0.01$ pA and $h=5$ mV its standard deviation is $\sqrt6\,\sigma/h^2=980$ pA/V$^2$. The steps sought below are 40 and 60 pA/V$^2$ high.

Instead, let $D_3$ be the third-difference matrix and minimise

$$|s-d|^2+(\ell/h)^6|D_3s|^2 .$$

Setting the gradient with respect to $s$ to zero gives

$$\left[1+(\ell/h)^6D_3^{T}D_3\right]s=d .$$

On a wave $e^{iqV}$, one difference has modulus $2\sin(qh/2)$. Three differences, squared, give $[2\sin(qh/2)]^6\approx(qh)^6$ for $qh\ll1$. Away from the ends the smoother therefore multiplies the wave by

$$H(q)=\frac1{1+(q\ell)^6}.$$

A quadratic background has $D_3s=0$. It passes through unchanged and contributes nothing to $g$. It adds a constant to $u$, which shifts all plateaus equally and leaves half-height positions unaltered.

The kernel in voltage follows by closing the Fourier integral in the upper half-plane. Write $\kappa=q\ell$ and $r=|x|/\ell$. The poles are $\kappa_p=e^{i\pi/6},\,i,\,e^{5i\pi/6}$. Because $\kappa_p^6=-1$, each residue is $e^{i\kappa_pr}/(6\kappa_p^5)=-\kappa_pe^{i\kappa_pr}/6$, and

$$G(x)=-\frac{i}{6\ell}\sum_p\kappa_pe^{i\kappa_pr}
=\frac{1}{6\ell}\left[e^{-r}+2e^{-r/2}\sin\!\left(\frac{\sqrt3\,r}{2}+\frac{\pi}{6}\right)\right].$$

The first term comes from $\kappa_p=i$, the second from the other two poles, whose contributions are complex conjugates. The kernel is even, so it preserves the symmetry of an isolated step about its half-height. It also has negative lobes, so a smoothed step overshoots slightly.

## Noise and the choice of $\ell$

White noise sampled at spacing $h$ has spectral density $\sigma^2h$. The $m$th derivative of the smoothed noise has variance

$$\sigma^2h\int_{-\infty}^{\infty}\frac{dq}{2\pi}q^{2m}H^2
=\frac{\sigma^2h}{\pi\ell^{2m+1}}\int_0^\infty\frac{\kappa^{2m}d\kappa}{(1+\kappa^6)^2}.$$

With $w=\kappa^6$ and $p=(2m+1)/6$, the last integral is

$$\frac16\int_0^\infty\frac{w^{p-1}dw}{(1+w)^2}=\frac16\Gamma(p)\Gamma(2-p)=\frac{1-p}{6}\,\frac{\pi}{\sin\pi p}.$$

For $m=2$, $p=5/6$; for $m=3$, $p=7/6$. Both give $\pi/18$. Hence

$$\sigma_u^2=\frac{\sigma^2h}{18\ell^5},\qquad \sigma_g^2=\frac{\sigma^2h}{18\ell^7}.$$

These hold several $\ell$ from the ends; near an end the variance is computed from the rows of the smoothing matrix.

The signal in $g$ is $\sum_i2a_iP(V-V_i)$, where $P$ is $F$ convolved with $G$. To transform $F$, use $v=1/(1+e^{x/\tau})$ as variable:

$$\int F(x)e^{iqx}dx=\int_0^1(1-v)^{iq\tau}v^{-iq\tau}dv=\Gamma(1+iq\tau)\Gamma(1-iq\tau)=\frac{\pi q\tau}{\sinh\pi q\tau}.$$

Therefore

$$P(x)=\frac1\pi\int_0^\infty\frac{\pi q\tau}{\sinh\pi q\tau}\,\frac{\cos qx}{1+(q\ell)^6}\,dq .$$

The smoothing length is the smallest $\ell$ for which the weakest step to be found reaches $z=2aP(0)/\sigma_g=8$. In a measurement, $a$ must come from a prior estimate.

Two limits show what controls $\ell$. If $\ell\gg\tau$, then $P(0)\to G(0)=1/(3\ell)$ and

$$z=\frac{2a}{3\ell}\frac{\sqrt{18}\,\ell^{7/2}}{\sigma\sqrt h}=\frac{2\sqrt2\,a\ell^{5/2}}{\sigma\sqrt h},\qquad
\ell=\left(\frac{z\sigma\sqrt h}{2\sqrt2\,a}\right)^{2/5}.$$

If $\ell\ll\tau$, then $P(0)\to1/(4\tau)$ and $\ell\propto(\sigma\sqrt h\,\tau/a)^{2/7}$. In both limits $\ell$ depends weakly on noise: much averaging buys a modest gain in resolution.

## The algorithm

1. Choose $\ell$ as above, solve for $s$, and form $u$ and $g$ from its second and third differences.
2. Divide $g$ by its local standard deviation. Ignore a margin $2\ell$ at each end. Accept maxima at least 4 high with prominence at least 3, where prominence is the height above the higher of the two minima separating a peak from higher ground or from the end of the search range.
3. If there are two peaks, average $u$ over three plateaus: below the first peak by more than $4\ell$, over the middle third between the peaks, and over the last $3\ell$ of the window.
4. Read each threshold where $u$ rises through the mean of its two neighbouring plateaus, taking the crossing nearest the peak.
5. Optionally, start a least-squares fit of the $\mathrm{Li}_2$ formula from these readings, with two thresholds, two coefficients and a constant offset free.

For quadratic onsets the third derivative counts the thresholds and the second locates them. With other line shapes, a second peak alone does not prove a second onset. To first order a half-height reading has error $\sigma_u$ divided by the slope $2aP(0)$, plus the error of the plateau levels.

## A synthetic GaAs spectrum

Take $T=300$ K, $\tau=25.85$ mV, $V_\Gamma=0.900$ V, $V_L=1.190$ V, $a_\Gamma=20$ and $a_L=30$ pA/V$^2$. The window runs from 0.55 to 1.35 V in 5 mV intervals, 161 points. The noise is 0.01 pA and the largest current 4.93 pA.

The condition $z=8$ gives $\ell=29.4$ mV, or $\ell/h=5.87$. Then

$$\sigma_u=\sqrt{\frac{(0.01)^2\,0.005}{18\,(0.02936)^5}}\approx1.13\ \mathrm{pA/V^2},\qquad
\sigma_g=\frac{\sigma_u}{\ell}\approx38.4\ \mathrm{pA/V^3}.$$

The $\Gamma$ peak is 307 pA/V$^3$ high, and $307/38.4=8.0$ as required. Without smoothing it would be $40/(4\tau)=387$ pA/V$^3$.

In one noisy spectrum the peaks of $g$ lie at 0.9175 and 1.1825 V, a separation of 265 mV. The step readings are 0.9034 and 1.1868 V, separated by 283.4 mV. The fit gives 0.8994 and 1.1887 V, separated by 289.3 mV; the true value is 290 mV.

Without noise, the step readings are 0.8998 and 1.1890 V, so their bias is at most about 1 mV. Over 200 noisy spectra, all of which yielded two peaks, the root-mean-square (rms) errors of the step readings are 4.5 mV for $\Gamma$ and 4.8 mV for $L$. The first-order estimate for $\Gamma$ is $1.13/307=3.7$ mV, before plateau errors. For $L$ it is $1.13/(1.5\times307)=2.5$ mV. Neither estimate includes the error of the plateau levels.

For the fit, let $J$ contain the derivatives of the model current with respect to its five parameters. For Gaussian noise the information matrix is $J^TJ/\sigma^2$, and the diagonal of its inverse bounds the variances of unbiased estimates. The threshold columns are $-2a_i\tau\ln(1+e^{\eta_i})$. The bounds are 1.08 mV for $\Gamma$ and 3.69 mV for $L$; the fit errors are 1.15 and 3.95 mV. The excess of about 7% is comparable with the 5% sampling uncertainty of an rms value from 200 spectra.

## Resolvable separation

Consider first two equal steps without noise. At the midpoint, the curvature of $P(x-\Delta/2)+P(x+\Delta/2)$ is $2P''(\Delta/2)$, because $P$ is even. When it changes from negative to positive, one maximum becomes two:

$$P''(\Delta/2)=0 .$$

For the present $\ell$ and $T$ this gives 118 mV. In a test on sampled spectra, a separation 10% smaller gave one maximum and one 10% larger gave two.

As $\ell\to0$, $P$ becomes $F$. With $y=x/2\tau$, the second derivative of $\mathrm{sech}^2y$ is $4\,\mathrm{sech}^2y-6\,\mathrm{sech}^4y$. It vanishes at $\cosh^2y=3/2$, or $y=0.658$, so $\Delta=4\tau y=2.63\,\tau$, or 68 mV at 300 K. This is a thermal limit for peak splitting, not for fitting a known line shape.

With noise and unequal steps the demand is stricter. For each separation, 400 spectra were generated with $V_\Gamma$, $\ell$, noise and coefficients held fixed:

- 120 mV: two onsets found in 0% of spectra;
- 140 mV: 4%;
- 160 mV: 28%;
- 180 mV: 68%;
- 210 mV: 98%;
- 290 mV: 100%.

On a 10 mV scan, the success rate stays at or above 90% from 200 mV upward. This is the resolvable separation for this rule and these parameters. At zero separation no spectrum was split falsely; with 400 trials, this leaves a false-splitting rate below about 0.8% at 95% confidence, for exactly quadratic onsets. A non-parabolic valley is less safe. With the acceptance factor $1+\alpha(E-V_\Gamma)$, $g$ does not return to zero above threshold but tends to $4a\alpha$. For a single onset with $a=50$ pA/V$^2$ and $\alpha=0.6$ V$^{-1}$ this is 120 pA/V$^3$, about $3\sigma_g$, so noise easily lifts a false second peak above the acceptance level of 4: the rule splits this single onset in about a third of noisy spectra.

The rule applied to noise-free spectra, with the same significance thresholds, first reports two peaks at 180 mV. With noise, 68% rather than half succeed there. Noise changes the difference between $g$ at a fixed peak position and at a fixed dip position symmetrically. The rule, however, takes the highest maximum and the lowest minimum nearby, whose difference can only be larger, and this favours success.

At 200 mV, among spectra where two peaks were found, the rms separation error is 5.9 mV for the steps and 2.1 mV for the fit. Thus at the separation where the rule begins to miss onsets, the two-onset fit is still precise to a few millivolts. Such a fit, however, presupposes that there are two onsets.

Two changes can be compared through the noise-free form of the rule, with $z=8$ retained and $\ell$ chosen afresh. Reducing the noise fourfold at 300 K lowers $\ell$ to 18.9 mV and the limit from 180 to 146 mV. The ratio $18.9/29.4=0.64$ lies between the predictions $4^{-2/5}=0.57$ and $4^{-2/7}=0.67$ of the two limits. Cooling to 77 K at the original noise gives $\ell=25.6$ mV, close to the 25.1 mV of the formula for $\ell\gg\tau$, and a limit of 126 mV. Here the thresholds and coefficients were held fixed, although in a real contact they vary with temperature.

## Errors from the line shape

Noise errors of a few millivolts mean little if the assumed onset is wrong. The following shifts were computed without noise, with the step readings started at the true thresholds.

**A 5/2-power onset.** Replace each onset by $b_i(V-V_i)^{5/2}$, thermally smeared, with $b_i$ chosen to match the unsmeared quadratic current at the end of the window. Above threshold its second derivative is $(15/4)b_i\sqrt{V-V_i}$, which has no plateau. The step readings shift by $+44$ mV for $\Gamma$ and $+16$ mV for $L$; the fit shifts by $+41$ and $+6$ mV. Both methods underestimate the separation, by 28 and 34 mV.

**An uncorrected $1/V$ factor.** Since $(V-V_i)^2/V=V-2V_i+V_i^2/V$, its second derivative is $2V_i^2/V^3$, a falling plateau. The steps shift by $-21$ and $-2$ mV, but the fit by $-20$ and $+29$ mV. Its separation is 49 mV too large, against 19 mV for the steps. The normalisation should precede either analysis. The factor $V$ is exact only for constant injected density. If the density instead decays as $e^{(E-V)/E_0}$ below the tip Fermi level, multiplying by $V$ still reduces the shifts but does not remove them. For $E_0=0.4$ V about $-4$ mV remains on both thresholds in either method; for $E_0=0.25$ V the steps remain shifted by $-12$ and $-10$ mV and the fit by $-12$ and $-5$ mV.

**The X valley.** An onset at 1.38 V with coefficient 30 pA/V$^2$ lies above the window, but its thermal tail enters. It moves $L$ by about 2 mV in either method and $\Gamma$ by at most 0.1 mV.

**The rounded barrier top.** With depletion field $\mathcal E$ and permittivity $\epsilon$, the barrier near the metal is $-\mathcal Ex-e/(16\pi\epsilon x)$ plus a constant. Its maximum is at $x_m=\sqrt{e/(16\pi\epsilon\mathcal E)}$, where it is lowered by $2\mathcal Ex_m$ and has curvature $-2\mathcal E/x_m$. For doping $10^{16}$ cm$^{-3}$, band bending 0.8 V and relative permittivity 12.9, $\mathcal E=\sqrt{2eN\,(0.8\ \mathrm V)/\epsilon}=0.047$ MV/cm and $x_m=2.4$ nm. The lowering is 23 mV. In this electrostatic model it is common to both valleys and cancels from $\Delta$; the thresholds $V_i$ refer to the lowered barrier top, although the values read from a spectrum can lie above it, as shown next.

An inverted parabola with $\omega^2=2e\mathcal E/(m_sx_m)$ transmits with a Fermi-shaped probability of width $\hbar\omega/(2\pi e)$, here 10.6 mV for the $\Gamma$ mass. Applied to both valleys, a symmetric broadening of this size moves the step readings by less than 1 mV and the fit by $-2$ and $-5$ mV. These shifts illustrate symmetric broadening only; they do not predict the behaviour of this barrier. Here $\hbar\omega/e=67$ mV exceeds the whole lowering of 23 mV, so the parabola fails over the range of energies that matters. The transmission of the real barrier is asymmetric and approaches its plateau more slowly, so it can also shift the thresholds. Solving the wave equation for the full barrier, with the $\Gamma$ mass and a free-electron metal, gives a transmission of about 0.3 at the top, 0.55 at 20 mV above it, 0.88 at 100 mV and 0.97 at 200 mV. Applied to both valleys, it shifts the step readings by about $+18$ and $+7$ mV and the fit by about $+13$ and $-4$ mV; cutting off the image potential at 0.2 or 0.5 nm changes these by less than 1 mV. The $\Gamma$ reading thus recovers much of the 23 mV lowering. The $L$ figures are only indicative, since the $L$ mass differs. At 77 K even a broadening of 10.6 mV would exceed $\tau=6.6$ mV, so the 126 mV limit above is optimistic; with this broadening included and $\ell$ chosen afresh, it becomes 140 mV.

## Relation to real contacts

A $\Gamma$ threshold near 0.9 V and a $\Gamma$–$L$ separation near 0.3 V are rough typical values for GaAs contacts at room temperature. The model resolves that separation with a margin of about 90 mV over its 200 mV limit. The coefficients are illustrative, and the $L$ share depends on the angular distribution of the injected electrons and on interface scattering. The ratio $a_L/a_\Gamma=1.5$ does not follow from isotropic flux with unit transmission. At a (001) interface that picture gives four $L$ ellipses, each with an effective mass of about $0.31\,m_0$, against one $\Gamma$ circle with $0.067\,m_0$, hence a ratio near 19. The noise of 10 fA is an assumed value. For a diode of $10^{-3}$ cm$^2$ with ideal thermionic leakage and Richardson constant 8 A cm$^{-2}$K$^{-2}$, the saturation current $I_s$ is the product of area, Richardson constant, $T^2$ and $e^{-V_\Gamma/\tau}$, or 0.55 pA. The junction resistance at zero bias is $R=\tau/I_s=47$ G$\Omega$. A 1 s dwell has bandwidth $B=0.5$ Hz. The thermal noise $\sqrt{4k_BTB/R}$ and the shot noise $\sqrt{2eIB}$ at the largest current are then 0.4 and 0.9 fA, so amplifier and tunnel-current fluctuations would have to account for most of the assumed noise. Real interfaces can depart from the quadratic onset; the 5/2-power case shows that this can move a threshold by some 40 mV, far more than the statistical error. A quoted uncertainty should therefore include the spread between plausible onset laws.

## Calculated quantities

```
temperature 300 K, kT 25.85 meV
true thresholds Gamma 0.900 V, L 1.190 V
coefficients Gamma 20, L 30 pA/V^2
window 0.55 to 1.35 V, spacing 5 mV, 161 points
noise 0.010 pA, largest current 4.93 pA
cone acceptance at 0.2 eV excess, Gamma mass: 0.00206
raw second-difference noise 980 pA/V^2
smoothing length 29.4 mV, ell/h 5.87
penalty weight (ell/h)^6 4.097e+04
smoothed second-derivative noise 1.13 pA/V^2
smoothed third-derivative noise 38.4 pA/V^3
Gamma peak height 307 pA/V^3
equal-step noise-free limit 118.1 mV
noise-free step readings 0.8998, 1.1890 V
one spectrum, peaks 0.9175, 1.1825 V
one spectrum, steps 0.9034, 1.1868 V
one spectrum, fit 0.8994, 1.1887 V
separation: steps 283.4 mV, fit 289.3 mV
step rms error: Gamma 4.51, L 4.75 mV
fit rms error: Gamma 1.15, L 3.95 mV
Cramer-Rao bound: Gamma 1.08, L 3.69 mV
two found in 200 of 200 spectra at 290 mV
separation 0 mV: two found 0.0 %
separation 60 mV: two found 0.0 %
separation 90 mV: two found 0.0 %
separation 120 mV: two found 0.0 %
separation 140 mV: two found 4.2 %
separation 160 mV: two found 28.0 %
separation 180 mV: two found 67.8 %
separation 210 mV: two found 97.8 %
separation 240 mV: two found 99.8 %
separation 290 mV: two found 100.0 %
90 % resolvable separation 200 mV (10 mV scan)
noise-free limit of the same rule 180 mV
separation rms error there: steps 5.9, fit 2.1 mV
300 K, noise 0.0025 pA: ell 18.9, rule limit 146 mV
77 K, noise 0.010 pA: ell 25.6, rule limit 126 mV
threshold shifts from neglected effects, no noise (Gamma, L):
X valley: steps +0.0, +2.4 mV; fit +0.1, +1.9 mV; peaks 2
5/2 power: steps +44.0, +15.8 mV; fit +40.5, +6.2 mV; peaks 2
1/V factor: steps -20.9, -2.0 mV; fit -20.2, +29.1 mV; peaks 2
top tunnelling: steps +0.1, -0.8 mV; fit -2.2, -4.8 mV; peaks 2
X threshold 1.38 V, coefficient 30 pA/V^2
doping 1e+16 cm^-3, bending 0.8 eV, eps_r 12.9
barrier field 0.0474 MV/cm, top at 2.43 nm
image lowering 23.0 meV
barrier-top tunnelling width 10.6 meV
diode area 1e-03 cm^2, Richardson 8 A/cm^2K^2
junction resistance 47.3 Gohm
1 s dwell: thermal noise 0.42, shot 0.89 fA
```
